# Longitudinal Phonon Stop Bands of a Silicon–Silica Stack by Transfer Matrices: test program

```python
# Longitudinal acoustic stop bands of a periodic silicon / silica stack.
# Result under test: for layers that are both quarter-wave at f0, the first gap
# is centred on f0 with width/f0 = (4/pi) arcsin(R), R = |Z1-Z2|/(Z1+Z2).
# Symbols: u displacement, sigma normal stress, C longitudinal stiffness,
# rho density, v = sqrt(C/rho) speed, Z = sqrt(C*rho) impedance,
# q Bloch wavenumber, D period, half trace of the period matrix = cos(q D).
# Time factor exp(-i omega t). SI units inside; nm and GHz in the printout.
import numpy as np
from scipy.constants import pi, nano, giga, micro, physical_constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, expm
from scipy.optimize import brentq

# Rough typical room-temperature constants: C11, C12, C44 (Pa), density (kg/m3)
SILICON = (166e9, 64e9, 80e9, 2330.0)
SILICA = (78e9, 16e9, 31e9, 2200.0)
f0 = 10 * giga


def speed(mat):
    return np.sqrt(mat[0] / mat[3])


def impedance(mat):
    return np.sqrt(mat[0] * mat[3])


v1, v2 = speed(SILICON), speed(SILICA)
Z1, Z2 = impedance(SILICON), impedance(SILICA)
ratio = Z1 / Z2
R = abs(Z1 - Z2) / (Z1 + Z2)


def layer_matrix(omega, mat, d):
    phase, z = omega * d / speed(mat), impedance(mat)
    return np.array([[np.cos(phase), np.sin(phase) / (omega * z)],
                     [-omega * z * np.sin(phase), np.cos(phase)]])


def period_matrix(f, cell):
    total = np.eye(2)
    for mat, d in cell:
        total = layer_matrix(2 * pi * f, mat, d) @ total
    return total


def half_trace(f, cell):
    return np.trace(period_matrix(f, cell)) / 2


def stop_bands(cell, count=3):
    """Edges of the first gaps of a two-layer cell; None marks a closed gap."""
    step = 1 / (2 * sum(d / speed(mat) for mat, d in cell))
    gaps = []
    for m in range(1, count + 1):
        sign = (-1) ** m

        def excess(f):
            return sign * half_trace(f, cell) - 1
        if excess(m * step) < 1e-12:
            gaps.append(None)
            continue
        left = max((m - 1) * step, 1e-6 * step)
        gaps.append((brentq(excess, left, m * step, xtol=1.0),
                     brentq(excess, m * step, (m + 1) * step, xtol=1.0)))
    return gaps


def bloch_fem(cell, bloch_phase, n=150, count=4):
    """Lowest frequencies from linear finite elements on one Bloch cell."""
    size = n * len(cell)
    K = np.zeros((size, size), complex)
    M = np.zeros((size, size), complex)
    i = 0
    for mat, d in cell:
        h = d / n
        for _ in range(n):
            j = (i + 1) % size
            w = np.exp(1j * bloch_phase) if j == 0 else 1.0
            for A, diag, off in ((K, mat[0] / h, -mat[0] / h),
                                 (M, mat[3] * h / 3, mat[3] * h / 6)):
                A[i, i] += diag
                A[j, j] += diag
                A[i, j] += off * w
                A[j, i] += off * np.conj(w)
            i += 1
    w2 = eigh(K, M, eigvals_only=True, subset_by_index=[0, count - 1])
    return np.sqrt(np.maximum(w2, 0)) / (2 * pi)


def scatter_1d(f, cell, periods):
    """Power transmission and reflection between silicon half-spaces."""
    m = np.linalg.matrix_power(period_matrix(f, cell), periods)
    s = 2 * pi * f * Z1
    m12, m21 = m[0, 1] * s, m[1, 0] / s
    t = 2 / (m[0, 0] + m[1, 1] + 1j * (m21 - m12))
    r = (m[1, 1] - 1j * m12) * t - 1
    return abs(t) ** 2, abs(r) ** 2


def sagittal_generator(omega, kx, mat):
    """d/dz of (ux, uz, sigma_xz/s, sigma_zz/s), with s = omega*Z1."""
    c11, c12, c44, rho = mat
    s = omega * Z1
    g = -1j * kx * c12 / c11
    stiff = kx**2 * (c11 - c12**2 / c11) - rho * omega**2
    return np.array([[0, -1j * kx, s / c44, 0],
                     [g, 0, 0, s / c11],
                     [stiff / s, 0, 0, g],
                     [0, -rho * omega**2 / s, -1j * kx, 0]], complex)


def silicon_modes(omega, kx):
    """Unit-flux forward and backward modes, quasi-longitudinal first."""
    lam, vec = np.linalg.eig(sagittal_generator(omega, kx, SILICON))
    kz = lam / 1j
    flux = np.imag(np.sum(vec[2:] * np.conj(vec[:2]), axis=0))
    vec = vec / np.sqrt(abs(flux))
    order = np.argsort(abs(kz))
    fwd = [i for i in order if flux[i] > 0]
    bwd = [i for i in order if flux[i] < 0]
    return vec[:, fwd], vec[:, bwd], kz


def scatter_oblique(f, cell, periods, angle):
    """Powers (T_L, T_shear, R_L, R_shear) for a longitudinal incident wave."""
    omega = 2 * pi * f
    kx = omega / v1 * np.sin(angle)
    fwd, bwd, _ = silicon_modes(omega, kx)
    one = np.eye(4)
    for mat, d in cell:
        one = expm(sagittal_generator(omega, kx, mat) * d) @ one
    total = np.linalg.matrix_power(one, periods)
    amp = np.linalg.solve(np.hstack([fwd, -total @ bwd]), total @ fwd[:, 0])
    return abs(amp) ** 2


d1, d2 = v1 / (4 * f0), v2 / (4 * f0)
D = d1 + d2
quarter = [(SILICON, d1), (SILICA, d2)]
detuned = [(SILICON, 220 * nano), (SILICA, 150 * nano)]
gaps_q, gaps_d = stop_bands(quarter), stop_bands(detuned)
width_formula = 4 / pi * np.arcsin(R)

# Test: matrix product against direct integration of the field equations
for f in (0.63 * f0, f0, 1.7 * f0):
    omega = 2 * pi * f
    s = omega * Z1
    columns = []
    for start in ([1.0, 0.0], [0.0, 1.0]):
        y = np.array(start)
        for mat, d in detuned:
            sol = solve_ivp(lambda x, y: [d * s / mat[0] * y[1],
                                          -d * mat[3] * omega**2 / s * y[0]],
                            (0, 1), y, method="DOP853", rtol=1e-11, atol=1e-12)
            y = sol.y[:, -1]
        columns.append(y)
    direct = np.array(columns).T
    m = period_matrix(f, detuned)
    scaled = np.array([[m[0, 0], m[0, 1] * s], [m[1, 0] / s, m[1, 1]]])
    assert np.allclose(direct, scaled, atol=1e-8)
    assert abs(np.linalg.det(direct) - 1) < 1e-8

# Test: stop bands and dispersion against finite elements (mesh error < 1e-4)
fem_error = 0.0
for cell, gaps in ((quarter, gaps_q), (detuned, gaps_d)):
    edge, centre = bloch_fem(cell, pi), bloch_fem(cell, 0.0)
    pairs = [edge[:2], centre[1:3], edge[2:4]]
    for gap, pair in zip(gaps, pairs):
        target = np.array(gap) if gap else np.full(2, 2 * f0)
        error = np.max(abs(pair / target - 1))
        fem_error = max(fem_error, error)
        assert error < 1e-4
    for f in bloch_fem(cell, 1.0):
        assert abs(half_trace(f, cell) - np.cos(1.0)) < 1e-3
assert gaps_q[1] is None and gaps_d[1] is not None

# Test: impedance formula against finite elements and the matrix search
edge = bloch_fem(quarter, pi)
width_fem = (edge[1] - edge[0]) / f0
width_matrix = (gaps_q[0][1] - gaps_q[0][0]) / f0
assert abs(width_fem - width_formula) < 1e-4
assert abs(width_matrix - width_formula) < 1e-8
assert abs(sum(gaps_q[0]) / 2 / f0 - 1) < 1e-8
assert abs((gaps_q[2][1] - gaps_q[2][0]) / f0 - width_formula) < 1e-8

# Test: closed edge conditions for the detuned cell (cosine odd, sine even)
for m, gap in enumerate(gaps_d, 1):
    func = np.cos if m % 2 else np.sin
    for f in gap:
        a, b = (2 * pi * f * d / speed(mat) for mat, d in detuned)
        assert abs(abs(func((a + b) / 2)) - R * abs(func((a - b) / 2))) < 1e-7

# Test: at fixed transit time the first gap is widest for equal phases
splits = np.linspace(0.2, 0.8, 25)
widths = []
for x in splits:
    trial = [(SILICON, 2 * x * d1), (SILICA, 2 * (1 - x) * d2)]
    low, high = stop_bands(trial, 1)[0]
    widths.append(high - low)
assert np.argmax(widths) == 12

# Test: decay per period and finite-stack transmission at the gap centre
growth = max(abs(np.linalg.eigvals(period_matrix(f0, quarter))))
assert abs(np.log(growth) - abs(np.log(ratio))) < 1e-9
for n in (1, 5, 10, 20):
    full = scatter_oblique(f0, quarter, n, 0.0)[0]
    assert abs(full * np.cosh(n * np.log(ratio)) ** 2 - 1) < 1e-6

# Damping: complex stiffness with rough quality factors at 10 GHz
Q_si, Q_ox = 2000.0, 500.0


def damped(mat, quality):
    return tuple(c * (1 - 1j / quality) for c in mat[:3]) + (mat[3],)


lossy = [(damped(SILICON, Q_si), d1), (damped(SILICA, Q_ox), d2)]
for cell in (quarter, lossy):
    for f in (0.5 * f0, 0.73 * f0, f0):
        T, refl = scatter_1d(f, cell, 10)
        full = scatter_oblique(f, cell, 10, 0.0)
        assert abs(T - full[0]) < 1e-8 and abs(refl - full[2]) < 1e-8
T_loss, R_loss = scatter_1d(f0, lossy, 10)
T_pass, R_pass = scatter_1d(0.5 * f0, lossy, 10)
assert T_loss + R_loss < 1 and T_pass + R_pass < 1

# Finite beam: one plane wave at the Gaussian divergence angle
waist = 5 * micro
angle = v1 / f0 / (pi * waist)
omega = 2 * pi * f0
kx = omega / v1 * np.sin(angle)
c11, c12, c44, rho = SILICON
for kz in silicon_modes(omega, kx)[2]:
    christoffel = np.array([[c11 * kx**2 + c44 * kz**2, (c12 + c44) * kx * kz],
                            [(c12 + c44) * kx * kz, c44 * kx**2 + c11 * kz**2]])
    residual = christoffel / (rho * omega**2) - np.eye(2)
    assert abs(np.linalg.det(residual)) < 1e-9
oblique = scatter_oblique(f0, quarter, 10, angle)
assert abs(sum(oblique) - 1) < 1e-8
half = width_formula * f0 / 4
shear_max = 0.0
for f in np.linspace(f0 - half, f0 + half, 81):
    p = scatter_oblique(f, quarter, 10, angle)
    assert abs(sum(p) - 1) < 1e-7
    shear_max = max(shear_max, p[1] + p[3])

# Texture: longitudinal stiffness along [111] from the bulk wave equation
n = np.ones(3) / np.sqrt(3)
G = (c12 + c44) * np.outer(n, n)
np.fill_diagonal(G, c11 * n**2 + c44 * (1 - n**2))
C111 = np.linalg.eigvalsh(G)[-1]
assert abs(C111 / ((c11 + 2 * c12 + 4 * c44) / 3) - 1) < 1e-12
textured = [((C111, c12, c44, rho), d1), (SILICA, d2)]
gap_t = stop_bands(textured, 1)[0]

# Temperature drift (assumed upper scale) and lattice dispersion (chain model)
drift, heating = 1e-4, 50.0
lattice = physical_constants["lattice parameter of silicon"][0]
dispersion = (omega / v1 * lattice) ** 2 / 24


def show_gap(label, gap):
    if gap is None:
        print(f"{label}: closed")
    else:
        print(f"{label}: {gap[0]/giga:.3f} to {gap[1]/giga:.3f} GHz, "
              f"width {(gap[1]-gap[0])/giga:.3f} GHz")


for name, mat in (("Si", SILICON), ("SiO2", SILICA)):
    print(f"{name} C11, C12, C44: {mat[0]/giga:.0f}, {mat[1]/giga:.0f}, "
          f"{mat[2]/giga:.0f} GPa; density {mat[3]:.0f} kg/m3")
    print(f"{name} speed {speed(mat):.0f} m/s; "
          f"impedance {impedance(mat)/1e6:.3f} MPa s/m")
print(f"Design frequency: {f0/giga:.1f} GHz")
print(f"Quarter-wave Si, SiO2, period: {d1/nano:.1f}, {d2/nano:.1f}, "
      f"{D/nano:.1f} nm")
print(f"Impedance ratio Z1/Z2: {ratio:.4f}")
print(f"Contrast R: {R:.5f}")
print(f"Relative gap, arcsin formula: {width_formula:.5f}")
print(f"Relative gap, transfer matrix: {width_matrix:.5f}")
print(f"Relative gap, finite elements: {width_fem:.5f}")
print(f"Relative gap, linear formula: {4*R/pi:.5f}")
print(f"Linear formula error: {100*(4*R/pi/width_formula-1):.2f} %")
print(f"Largest finite-element edge deviation: {fem_error:.1e} (relative)")
for i, gap in enumerate(gaps_q, 1):
    show_gap(f"Quarter-wave gap {i}", gap)
for f in (5, 8, 9, 10, 11):
    print(f"Half trace at {f} GHz: {half_trace(f*giga, quarter):.5f}")
print(f"Amplitude decay exponent per period at f0: {np.log(growth):.4f}")
print(f"Amplitude 1/e length at f0: {D/np.log(growth)/nano:.0f} nm")
for count in (5, 10, 20):
    T = scatter_1d(f0, quarter, count)[0]
    print(f"T at f0, {count} periods: {T:.3e} = {10*np.log10(T):.1f} dB")
print(f"Detuned cell Si, SiO2: {detuned[0][1]/nano:.0f}, "
      f"{detuned[1][1]/nano:.0f} nm")
for i, gap in enumerate(gaps_d, 1):
    show_gap(f"Detuned gap {i}", gap)
print(f"Si stiffness along [111]: {C111/giga:.1f} GPa")
show_gap("Gap 1 with [111] Si, same thickness", gap_t)
print(f"Assumed quality factors Si, SiO2: {Q_si:.0f}, {Q_ox:.0f}")
print(f"Damped, 10 periods, f0: T {T_loss:.3e}, R {R_loss:.5f}, "
      f"absorbed {1-T_loss-R_loss:.5f}")
print(f"Damped, 10 periods, 5 GHz: T {T_pass:.4f}, R {R_pass:.4f}, "
      f"absorbed {1-T_pass-R_pass:.4f}")
print(f"Beam waist radius {waist/micro:.0f} um; "
      f"divergence {np.degrees(angle):.2f} degrees")
print(f"Oblique, 10 periods, f0: T_long {oblique[0]:.3e}, "
      f"T_shear {oblique[1]:.3e}")
print(f"Oblique, 10 periods, f0: R_long {oblique[2]:.5f}, "
      f"R_shear {oblique[3]:.3e}")
print(f"Largest shear power in central half of gap: {shear_max:.3e}")
print(f"Assumed speed drift {drift:.0e} per K, heating {heating:.0f} K: "
      f"shift {drift*heating*f0/giga:.3f} GHz")
print(f"Lattice dispersion, relative frequency shift: {dispersion:.1e}")
print("success")
```

Output:

```
Si C11, C12, C44: 166, 64, 80 GPa; density 2330 kg/m3
Si speed 8441 m/s; impedance 19.667 MPa s/m
SiO2 C11, C12, C44: 78, 16, 31 GPa; density 2200 kg/m3
SiO2 speed 5954 m/s; impedance 13.100 MPa s/m
Design frequency: 10.0 GHz
Quarter-wave Si, SiO2, period: 211.0, 148.9, 359.9 nm
Impedance ratio Z1/Z2: 1.5013
Contrast R: 0.20042
Relative gap, arcsin formula: 0.25693
Relative gap, transfer matrix: 0.25693
Relative gap, finite elements: 0.25693
Relative gap, linear formula: 0.25519
Linear formula error: -0.68 %
Largest finite-element edge deviation: 4.5e-05 (relative)
Quarter-wave gap 1: 8.715 to 11.285 GHz, width 2.569 GHz
Quarter-wave gap 2: closed
Quarter-wave gap 3: 28.715 to 31.285 GHz, width 2.569 GHz
Half trace at 5 GHz: -0.04185
Half trace at 8 GHz: -0.88472
Half trace at 9 GHz: -1.03271
Half trace at 10 GHz: -1.08370
Half trace at 11 GHz: -1.03271
Amplitude decay exponent per period at f0: 0.4063
Amplitude 1/e length at f0: 886 nm
T at f0, 5 periods: 6.645e-02 = -11.8 dB
T at f0, 10 periods: 1.181e-03 = -29.3 dB
T at f0, 20 periods: 3.492e-07 = -64.6 dB
Detuned cell Si, SiO2: 220, 150 nm
Detuned gap 1: 8.502 to 11.008 GHz, width 2.505 GHz
Detuned gap 2: 19.444 to 19.577 GHz, width 0.133 GHz
Detuned gap 3: 28.016 to 30.514 GHz, width 2.498 GHz
Si stiffness along [111]: 204.7 GPa
Gap 1 with [111] Si, same thickness: 8.834 to 12.209 GHz, width 3.375 GHz
Assumed quality factors Si, SiO2: 2000, 500
Damped, 10 periods, f0: T 1.170e-03, R 0.98854, absorbed 0.01029
Damped, 10 periods, 5 GHz: T 0.9619, R 0.0139, absorbed 0.0241
Beam waist radius 5 um; divergence 3.08 degrees
Oblique, 10 periods, f0: T_long 1.278e-03, T_shear 1.652e-03
Oblique, 10 periods, f0: R_long 0.99531, R_shear 1.761e-03
Largest shear power in central half of gap: 4.550e-03
Assumed speed drift 1e-04 per K, heating 50 K: shift 0.050 GHz
Lattice dispersion, relative frequency shift: 6.8e-07
success
```
